# Why a Uniform EUV Field Needs Ion Forces to Be Absorbed

## Definitions and conventions

The electrons have mass $m$ and charge $-e$, with $e>0$. The field is uniform in space and is described by a vector potential alone, $\mathbf E(t)=-\dot{\mathbf A}(t)$. It includes any uniform field from induced charge, which is then left out of the pair interaction $V$ below. Motion is nonrelativistic, and spin forces are left out.

The canonical momentum of electron $i$ is $\mathbf p_i$, and its velocity is $\mathbf v_i=(\mathbf p_i+e\mathbf A)/m$. Without ions,

$$H(t)=\sum_{i=1}^N\frac{(\mathbf p_i+e\mathbf A)^2}{2m}+V,\qquad V=\sum_{i<j}v(\mathbf r_i-\mathbf r_j),$$

with $v$ even. A uniform neutralizing background exerts no force and is omitted. $H(t)$ is the kinetic plus interaction energy, and it changes at the rate

$$\frac{d\langle H\rangle}{dt}=\Big\langle\frac{\partial H}{\partial t}\Big\rangle=e\dot{\mathbf A}\cdot\sum_i\langle\mathbf v_i\rangle=-e\mathbf E\cdot\sum_i\langle\mathbf v_i\rangle .$$

This is the work done by the field. "No absorption" means that a pulse with $\mathbf A=0$ before and after leaves $\langle H\rangle$ unchanged, or that the power in a steady oscillating field averages to zero.

## Stage 1: one free electron

For $N=1$, $H$ does not contain $\mathbf r$, so $\mathbf p$ is constant. Take $E=E_0\cos\omega t$ along $x$, so that $A=-(E_0/\omega)\sin\omega t$. With drift velocity $v_d=p/m$,

$$v=v_d-\frac{eE_0}{m\omega}\sin\omega t .$$

Multiplying by $-eE_0\cos\omega t$ and using $2\sin\omega t\cos\omega t=\sin2\omega t$ gives the power

$$-eEv=-eE_0v_d\cos\omega t+\frac{e^2E_0^2}{2m\omega}\sin2\omega t .$$

Both terms average to zero. The electron borrows energy and returns it within the cycle.

**Limit $\omega\to0$.** For a constant field $A=-E_0t$, the speed eventually grows without bound, and once the electron moves against the field it keeps gaining energy. The statement therefore needs $\omega\neq0$; for a pulse, the corresponding condition is that $A$ returns to zero.

## Stage 2: many interacting electrons

Expand the square, with $\mathbf P=\sum_i\mathbf p_i$:

$$H(t)=H_0+\frac em\mathbf A\cdot\mathbf P+\frac{Ne^2A^2}{2m},\qquad H_0=\sum_i\frac{p_i^2}{2m}+V .$$

The field couples to the electrons through $\mathbf P$ alone, because the velocity is linear in momentum. Each pair force cancels in the total:

$$[\mathbf P,V]=-i\hbar\sum_{i<j}(\nabla_i+\nabla_j)v(\mathbf r_i-\mathbf r_j)=0,$$

since $\nabla_jv=-\nabla_iv$. Hence $[\mathbf P,H_0]=0$. Define

$$\mathbf a(t)=\frac em\int_0^t\mathbf A\,dt',\qquad \theta(t)=\frac{Ne^2}{2m\hbar}\int_0^tA^2dt',$$

and try

$$\psi(t)=e^{-i\theta}e^{-i\mathbf P\cdot\mathbf a/\hbar}e^{-iH_0t/\hbar}\psi(0).$$

Apply $i\hbar\,\partial_t$. The three factors give $\hbar\dot\theta=Ne^2A^2/2m$, $\mathbf P\cdot\dot{\mathbf a}=(e/m)\mathbf A\cdot\mathbf P$ and $H_0$. All these operators commute, so their sum acts on $\psi(t)$ as $H(t)$. The trial function solves the Schrödinger equation for any field strength. It is the field-free state, displaced rigidly by $\mathbf a$.

The displacement operator commutes with $H_0$ and $\mathbf P$, so their expectation values keep their initial values. The energy change is

$$\langle H\rangle_t-\langle H_0\rangle_0=\frac em\mathbf A(t)\cdot\langle\mathbf P\rangle_0+\frac{Ne^2A(t)^2}{2m},$$

which vanishes when $\mathbf A$ returns to zero. If $\mathbf A$ ends at another value, the energy left behind is a change of centre-of-mass motion; the internal state is still the field-free one.

For a gas of density $n$ in the steady field, adding the single-electron oscillations gives the power density $(ne^2E_0^2/2m\omega)\sin2\omega t$, plus a drift term that averages to zero. With the convention $e^{-i\omega t}$, the equation $-i\omega mv=-eE$ gives $v=-ieE/(m\omega)$. The current density is $j=-nev$, so

$$\sigma(\omega)=\frac{ine^2}{m\omega},\qquad \operatorname{Re}\sigma(\omega)=0\quad(\omega\ne0).$$

**Test on a ring.** Two electrons on a ring of length 0.4233 nm repel through $1/\sqrt{d^2+1}$ in atomic units, where $d$ is the chord between them. The pulse is $A=A_0\sin^2(\pi t/T)\sin\omega t$, with four cycles at 91.84 eV and $A_0=0.2$ atomic units. The initial packet is the ground state in an attractive ion potential, given one quantum of ring momentum per electron; the ion is then removed. It is localized, correlated and not an eigenstate of the remaining Hamiltonian.

Direct propagation gives these results:

- After the pulse, the energy differs from that of the field-free run by $2.5\times10^{-12}$ eV.
- At $0.4T$ the predicted shift is 0.002114 nm. The squared overlap of the driven state with the unshifted field-free state falls short of one by $9.4\times10^{-4}$. After the shift, the shortfall is zero within rounding.
- At the same moment the energy change is $-4.23732$ eV, both by propagation and by the formula. It is negative because $A$ then opposes the packet's momentum.

**Where the cancellation fails.** Add a term $\beta k^4$ to the kinetic energy, in atomic units. The velocity sum now contains $4\beta\sum_ik_i^3$. For two electrons with $k_{1,2}=K/2\pm\kappa$,

$$k_1^3+k_2^3=\frac{K^3}{4}+3K\kappa^2 .$$

The pair force conserves $K$ but changes $\kappa^2$ while the electrons interact, so the current is no longer conserved. With $\beta=0.02$ and the same packet and pulse, the net energy taken is 0.002014 eV. The packet is not stationary, so the size and even the sign of this exchange depend on the strength and phase of the pulse. The number shows that the cancellation fails; it is not an absorption rate. From the ground state of the ion-free Hamiltonian, a pulse could only raise the energy or leave it unchanged. The parabolic band is thus a real condition of the result.

## Stage 3: fixed ions

Add $U=\sum_iu(\mathbf r_i)$ and let $H_U=H_0+U$. The ions exert the total force $\mathbf F=-\sum_i\nabla u(\mathbf r_i)$, and

$$[\mathbf P,H_U]=[\mathbf P,U]=-i\hbar\sum_i\nabla_iu(\mathbf r_i)=i\hbar\mathbf F .$$

Take this between eigenstates $f$ and $0$ of $H_U$, with $E_f-E_0=\hbar\omega_{f0}$. The left side is $P_{f0}(E_0-E_f)$, so for the components along the field

$$P_{f0}=-\frac{i}{\omega_{f0}}F_{f0},\qquad |P_{f0}|^2=\frac{|F_{f0}|^2}{\omega_{f0}^2}.$$

The electron–electron interaction shapes the states and energies, but the force operator contains the ions alone.

For a weak pulse the perturbation is $(e/m)AP$; the $A^2$ term only changes a common phase. First-order theory gives

$$c_f=-\frac{i}{\hbar}\frac em\tilde A(\omega_{f0})P_{f0},\qquad \tilde A(\omega)=\int A(t)e^{i\omega t}dt .$$

The energy absorbed from the ground state is therefore, to leading order,

$$\Delta E=\sum_f\hbar\omega_{f0}|c_f|^2=\sum_f\hbar\omega_{f0}\left|\frac{e\tilde A(\omega_{f0})F_{f0}}{m\hbar\omega_{f0}}\right|^2 .$$

**Test with an ion.** On the same ring, put the potential $-2/\sqrt{d^2+1}$ and start from its two-electron ground state, without the boost. For $A_0=0.01$, propagation and the force sum both give $2.1496\times10^{-4}$ eV. Raising $A_0$ to 0.2 with the pulse shape and initial state held fixed would multiply the leading-order energy by 400, to 0.0860 eV. Propagation gives 0.0857 eV, about 0.4% below that extrapolation, so the leading order still serves well.

**Limit of a harmonic force.** Suppose $u=m\Omega^2r^2/2$, and let $\mathbf R$ be the centre of mass. Pair forces cancel, so

$$\ddot{\mathbf R}+\Omega^2\mathbf R=-\frac{e\mathbf E}{m}.$$

For $\omega\neq\Omega$ the driven solution is $R=-eE_0\cos\omega t/[m(\Omega^2-\omega^2)]$. Its velocity varies as $\sin\omega t$, out of phase with the field, and the mean power is zero. Free oscillation at $\Omega$ adds no long-time average. An external force is necessary for absorption here, but is not sufficient at every frequency. For one-photon absorption, it must connect the initial state to states one photon energy above it.

## Stage 4: from force to cross-section

For $A=-(E_0/\omega)\sin\omega t$, the part of the perturbation that absorbs a photon has magnitude $eE_0|P_{f0}|/(2m\omega)$. The golden rule, multiplied by $\hbar\omega$, gives the absorbed power

$$W=2\pi\omega\frac{e^2E_0^2}{4m^2\omega^2}\sum_f|P_{f0}|^2\delta(E_f-E_0-\hbar\omega)
=\frac{\pi e^2E_0^2}{2m^2\omega^3}\sum_f|F_{f0}|^2\delta(E_f-E_0-\hbar\omega).$$

Division by the intensity $I=\epsilon_0cE_0^2/2$ gives

$$\sigma_{\rm abs}=\frac{\pi e^2}{\epsilon_0cm^2\omega^3}\sum_f|F_{f0}|^2\delta(E_f-E_0-\hbar\omega).$$

If $\mathbf F=0$, this is zero, in agreement with Stage 2.

### Hydrogen

Use atomic units, $\hbar=m=e=4\pi\epsilon_0=1$, so the prefactor is $4\pi^2/(c\omega^3)$. The proton is fixed, and $F_z=-\cos\theta/r^2$. The $1s$ radial function is $u_0=2re^{-r}$. The final state is a $p$ wave with $\kappa^2/2=\omega-1/2$. Its radial function $u_E$, normalized per unit energy, satisfies

$$-\frac12u_E''+\left(\frac1{r^2}-\frac1r\right)u_E=\frac{\kappa^2}{2}u_E,$$

and has amplitude $\sqrt{2/\pi\kappa}$ at large $r$. The angular integral of $\cos\theta$ between $s$ and $p$ is $1/\sqrt3$. Hence

$$\sigma_{1s}=\frac{4\pi^2}{3c\omega^3}\left(\int_0^\infty\frac{u_Eu_0}{r^2}dr\right)^2 .$$

A second form follows from $[z,H_U]=ip_z$, which gives $|P_{f0}|=\omega|z_{f0}|$ and so $|F_{f0}|=\omega^2|z_{f0}|$:

$$\sigma_{1s}=\frac{4\pi^2\omega}{3c}\left(\int_0^\infty u_Eru_0\,dr\right)^2 .$$

At 91.84 eV the two integrals, which weight very different radii, both give 0.025157 Mb. The known closed formula, quoted as a third evaluation, gives the same value. With $\eta=1/\kappa$ it reads

$$\sigma_{1s}=\frac{2^9\pi^2}{3c}\left(\frac1{2\omega}\right)^4\frac{e^{-4\eta\arctan(1/\eta)}}{1-e^{-2\pi\eta}} .$$

**High-frequency limit.** A fast final wave makes the force integral draw on small $r$. There $u_0\simeq\sqrt{4\pi}\,\psi(0)r$, and to leading order $u_E\simeq\sqrt{2/\pi\kappa}\,\kappa r j_1(\kappa r)$. Since $\int_0^\infty j_1(x)dx=[-j_0]_0^\infty=1$, the integral tends to $\sqrt{8/\kappa}\,\psi(0)$. With $\kappa\simeq\sqrt{2\omega}$,

$$\sigma\to\frac{32\pi^2|\psi(0)|^2}{3c\,\omega^3\sqrt{2\omega}} .$$

For $|\psi(0)|^2=1/\pi$ this is $16\sqrt2\,\pi/(3c\,\omega^{7/2})$. The closed formula has the same limit, because its exponential tends to one and $1-e^{-2\pi\eta}\simeq2\pi/\kappa$.

In this limit absorption follows the electron density at the nucleus. For hydrogen $2s$ and $1s$ that density ratio is 0.125; the computed cross-section ratio at 13.5 nm is 0.1153, 8% lower. The limiting formula itself is not yet accurate at this wavelength: for $1s$ it gives 0.069 Mb, 2.7 times the computed value. The rule therefore serves here only for rough ratios.

## Stage 5: a polymer film at 13.5 nm

Take a 40 nm film of composition C$_5$H$_8$O$_2$, with a rough density of 1.2 g/cm³, as for an acrylic resist polymer. Each unit has $5\cdot4+8+2\cdot6=40$ valence electrons and eight hydrogens. The densities are $2.887\times10^{23}$ valence electrons and $5.774\times10^{22}$ hydrogens per cm³. The intensity is set to $10^4$ W/cm² and the dose to 30 mJ/cm².

First replace the valence electrons by the ideal gas. The field amplitude is 0.0027 MV/cm and the oscillation amplitude $2.5\times10^{-9}$ nm. The power lent and returned peaks at $2.2\times10^9$ W/cm³, and its mean is zero. For light at normal incidence this also holds for a film with flat, uniform faces: their forces are normal to the film, while the field and the conserved momentum component lie in its plane.

Now restore the forces of the protons, treating each hydrogen as a free atom. Since 1 Mb is $10^{-18}$ cm²,

$$\alpha_{\rm H}=(5.774\times10^{22})(0.025157\times10^{-18})\ \mathrm{cm^{-1}}
=1453\ \mathrm{cm^{-1}}=0.145\ \mathrm{\mu m^{-1}} .$$

Acting alone, the hydrogens would absorb $1-e^{-0.1453\times0.040}=0.58\%$ of the light entering the film. The mean absorbed power at the top is $1453\times10^4=1.45\times10^7$ W/cm³, about 1/150 of the peak power that the ideal gas would exchange. The dose gives 0.0030 photons absorbed by hydrogen per nm³ there.

**Comparison with real resists.** Organic EUV resists absorb roughly 5 µm⁻¹, so the hydrogen value is only about 3% of a typical total. The largest omission is carbon and oxygen, which are not computed here; including them must raise the number by a factor of about 34 to reach that total. Their $1s$ electrons are bound too deeply to be ejected by a 92 eV photon, so single-photon absorption there starts from the valence shells.

The free-atom assumption also fails. In Hartree–Fock theory with an uncontracted cc-pVTZ basis, the density at a proton is 0.435 bohr⁻³ in methane and 0.287 bohr⁻³ in the free atom, a ratio of 1.5. If the nuclear-density rule carries over to the polymer, $\alpha_{\rm H}$ rises to about 0.22 µm⁻¹. This is a rough estimate: methane stands in for the polymer, interference between atoms is ignored, and the free-atom density in this basis is 10% below the exact $1/\pi$.

**Other neglected effects.** For a gas of this density the Fermi velocity is $0.0079c$.

- Photon momentum changes the field phase by about $v_F/c$ while an electron moves for a time $1/\omega$. The square, $6\times10^{-5}$, sets the scale of the corresponding correction to a rate. For hydrogen, the square of photon wavenumber times Bohr radius is $6\times10^{-4}$.
- The first relativistic correction to the kinetic energy, relative to $p^2/2m$, is $v_F^2/4c^2$, about $1.6\times10^{-5}$. Interacting electrons without ions can therefore absorb weakly.
- The gas has $\epsilon=1-(\omega_p/\omega)^2$, with $(\omega_p/\omega)^2=0.047$. The refractive index is about 0.976, which raises $E_0^2$ at fixed intensity by some 2%.
- At 300 K, $kT$ is 0.16% of the Fermi energy. The gas result holds for any initial state, so heating alone does not undo it.
- Proton recoil enters through the electron–proton mass ratio, $5\times10^{-4}$.

These estimates fix the sense of the claim. Within the nonrelativistic, uniform-field description, valence absorption at 13.5 nm requires forces from the ions. Beyond it, interacting electrons can absorb without ions, through terms that carry the small factors above. The numerical output follows.

## Numbers as computed

```
Wavelength: 13.5 nm
Photon energy: 91.84 eV
Ring length: 0.4233 nm
Ring ion charge: 2 e
Pulse length: 4 cycles
Strong pulse amplitude of A: 0.2 atomic units
No ion: net energy taken: 2.5e-12 eV
Ion present: net energy taken: 0.08567 eV
Quartic band coefficient: 0.02 atomic units
No ion, quartic band: net energy: 0.002014 eV
Mid-pulse rigid shift: 0.002114 nm
Overlap loss without the shift: 0.0009422
Overlap loss with the shift: -9.9e-14
Mid-pulse energy, propagated: -4.23732 eV
Mid-pulse energy, formula: -4.23732 eV
Weak pulse amplitude of A: 0.01 atomic units
Weak pulse with ion, propagated: 0.00021496 eV
Weak pulse with ion, force sum: 0.00021496 eV
H 1s cross-section, force form: 0.025157 Mb
H 1s cross-section, length form: 0.025157 Mb
H 1s cross-section, closed form: 0.025157 Mb
Cross-section ratio 2s/1s: 0.1153
Nuclear density ratio 2s/1s: 0.125
Film mass density: 1.2 g/cm3
Film thickness: 40 nm
Intensity: 1e+04 W/cm2
Dose: 30 mJ/cm2
Valence electron density: 2.887e+23 cm^-3
Hydrogen density: 5.774e+22 cm^-3
Plasmon energy: 19.95 eV
Field amplitude: 0.002745 MV/cm
Quiver amplitude: 2.48e-09 nm
Peak power lent and returned: 2.197e+09 W/cm3
Power absorbed via H: 1.453e+07 W/cm3
Absorption coefficient from H: 0.1453 1/um
Film fraction absorbed via H: 0.5794 %
Photons absorbed via H at film top: 0.002962 nm^-3
Fermi energy: 15.93 eV
Fermi velocity / c: 0.007896
Square of Fermi velocity / c: 6.235e-05
Photon wavenumber times Bohr radius: 0.02463
Square of plasmon / photon energy: 0.0472
kT / Fermi energy at 300 K: 0.001623
Electron / proton mass: 0.0005446
C-H bond length used: 1.09 angstrom
Density at proton, H atom (HF): 0.2874 bohr^-3
Density at proton, CH4 (HF): 0.4349 bohr^-3
Ratio CH4 / H atom: 1.513
```
